# Weak-Coupling Fröhlich Polaron: Energy Shift and Mass Enhancement

A band structure calculated with the ions held still gives a conduction-band edge and a band mass $m$. In a polar oxide neither is what a slow electron has, because the electron polarizes the ions and carries the polarization along. For a crystalline ZnO film, with the rough parameters used below, coupling to LO phonons lowers the band edge by about 70 meV and raises the mass by between a sixth and a fifth of $m$. The rigid-lattice values leave out both. Conversely, if a measured mass that already contains the ionic response is used as the band mass, the correction is counted twice. The theorem below gives both corrections for weak coupling.

## Model and assumptions

One electron moves in an isotropic parabolic band in a continuum of volume $\Omega$. It couples to one longitudinal optical (LO) mode whose energy $\hbar\omega$ does not depend on wavevector. The temperature is zero until the last proposition. The Hamiltonian is

$$H=\frac{\mathbf p^2}{2m}+\sum_{\mathbf q}\hbar\omega\,a_{\mathbf q}^\dagger a_{\mathbf q}+\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+V_{\mathbf q}^*a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).$$

Energies are measured from the rigid-lattice band edge, with the phonon zero-point energy left out. Define

$$k_0=\sqrt{\frac{2m\omega}{\hbar}},\qquad r_0=\frac1{k_0},\qquad \alpha=\frac{e^2}{4\pi\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\frac{k_0}{2\hbar\omega}.$$

Here $\varepsilon_\infty$ describes the response of the fast electrons alone, and $\varepsilon_s$ that of electrons and ions together. Since $\hbar^2k_0^2/2m=\hbar\omega$, an electron at $k_0$ has just enough energy to emit a phonon.

**Theorem.** To first order in $\alpha$ (second order in $V_{\mathbf q}$), for $k<k_0$,

$$E(k)=\frac{\hbar^2k^2}{2m}-\alpha\hbar\omega\,\frac{k_0}{k}\arcsin\frac{k}{k_0}.$$

Consequently $E(0)=-\alpha\hbar\omega$ and $m^*/m=1+\alpha/6+O(\alpha^2)$.

## Lemma 1: the coupling strength

$$|V_{\mathbf q}|^2=\frac{\hbar\omega e^2}{2\varepsilon_0\Omega q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)=\frac{4\pi\alpha(\hbar\omega)^2}{k_0\Omega q^2}.$$

*Proof.* Hold the charge fixed at $\mathbf r$. With $b_{\mathbf q}=a_{\mathbf q}+V_{\mathbf q}^*e^{-i\mathbf q\cdot\mathbf r}/\hbar\omega$, multiplying out $\hbar\omega\,b_{\mathbf q}^\dagger b_{\mathbf q}$ reproduces the phonon and coupling terms of one mode plus $|V_{\mathbf q}|^2/\hbar\omega$. That mode therefore equals $\hbar\omega\,b_{\mathbf q}^\dagger b_{\mathbf q}-|V_{\mathbf q}|^2/\hbar\omega$, and its lowest energy is $-|V_{\mathbf q}|^2/\hbar\omega$.

The same energy follows from electrostatics. In a linear medium of dielectric constant $\varepsilon$, a fixed charge has energy $\frac12\int\rho\phi=\sum_{\mathbf q}e^2/(2\varepsilon_0\varepsilon\Omega q^2)$. Letting the ions relax replaces $\varepsilon_\infty$ by $\varepsilon_s$, which changes each Fourier component by

$$-\frac{e^2}{2\varepsilon_0\Omega q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

In a homogeneous medium the components are independent, so the two expressions agree term by term. This is the first form. The definition of $\alpha$ gives $\frac{e^2}{2\varepsilon_0}(1/\varepsilon_\infty-1/\varepsilon_s)=4\pi\alpha\hbar\omega/k_0$, which yields the second. ∎

## Lemma 2: the second-order sum

From here on $\mathbf q$ is measured in $k_0$, and $\mathbf K=\mathbf k/k_0$. The shift is

$$\Delta E=-\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{\hbar\omega D_{\mathbf q}},\qquad D_{\mathbf q}=1+q^2-2\mathbf K\cdot\mathbf q.$$

*Proof.* Absorbing a phonon raises the electron momentum by the phonon's momentum, and emission does the reverse. Total momentum is therefore conserved. For total momentum $\hbar\mathbf k$ there is a single state without phonons. The coupling changes the phonon number by one, so its expectation value in that state is zero and the first-order shift vanishes. In second order the state connects to an electron at $\mathbf k-\mathbf q$ plus one phonon. The energy of this intermediate state minus the initial energy is, in units of $\hbar\omega$,

$$(\mathbf K-\mathbf q)^2+1-K^2=1+q^2-2\mathbf K\cdot\mathbf q .$$

Moreover $D_{\mathbf q}\ge1+q^2-2Kq=(q-K)^2+1-K^2\ge1-K^2$. For $K<1$ the initial state is thus separated from all one-phonon states, and nondegenerate perturbation theory applies. ∎

**Sums as integrals.** With $q$ in units of $k_0$, $\sum_{\mathbf q}\to\Omega k_0^3\int d^3q/(8\pi^3)$ and $|V_{\mathbf q}|^2=4\pi\alpha(\hbar\omega)^2/(k_0^3\Omega q^2)$. Let $x$ be the cosine of the angle between $\mathbf q$ and $\mathbf K$, so that $d^3q=2\pi q^2\,dq\,dx$. The factors $q^2$ cancel, and

$$\sum_{\mathbf q}|V_{\mathbf q}|^2F=\alpha(\hbar\omega)^2\,\frac2\pi\int_0^\infty dq\,\frac12\int_{-1}^1dx\,F(q,x).\tag{1}$$

## Proof of the theorem

Put $F=1/D_{\mathbf q}$ in (1). The integrand is unchanged when $q$ and $x$ both change sign, so the integral over $q>0$ is half the integral over the whole line:

$$\frac{\Delta E}{\hbar\omega}=-\frac{\alpha}{2\pi}\int_{-1}^1dx\int_{-\infty}^{\infty}\frac{dq}{1+q^2-2Kxq}.$$

Completing the square gives $(q-Kx)^2+1-K^2x^2$ in the denominator. Since $\int_{-\infty}^{\infty}du/(u^2+c^2)=\pi/c$,

$$\frac{\Delta E}{\hbar\omega}=-\frac\alpha2\int_{-1}^1\frac{dx}{\sqrt{1-K^2x^2}}=-\alpha\int_0^1\frac{dx}{\sqrt{1-K^2x^2}}=-\alpha\,\frac{\arcsin K}{K}.$$

For small $K$, use $(1-y^2)^{-1/2}=1+y^2/2+3y^4/8+\dots$ with $y=Kx$ and integrate over $x$:

$$\frac{\arcsin K}{K}=1+\frac{K^2}{6}+\frac{3K^4}{40}+\dots$$

Adding the kinetic energy $K^2$ gives

$$\frac{E}{\hbar\omega}=-\alpha+\left(1-\frac\alpha6\right)K^2-\frac{3\alpha}{40}K^4-\dots$$

The mass is defined by the curvature at $k=0$, so $m/m^*=1-\alpha/6$. Inverting to first order gives $m^*/m=1+\alpha/6$. ∎

**Remark (range in $k$).** At $K=0.3$ the binding is $1.016\,\alpha\hbar\omega$, against 1.015 from the terms up to $K^2$. At $K=0.9$ it is 1.244, against 1.135. The parabola is thus good well below threshold and poor near it. As $K\to1$ the slope of $\arcsin K$ diverges, because the gap $1-K^2$ to the one-phonon states closes. The divergence is a failure of the expansion, not a property of the electron. Above threshold the electron emits real phonons.

**Remark (recoil and the heavy limit).** At $K=0$, stop the sum at a largest wavevector $Q$, in units of $k_0$. The shift is then

$$-\frac{2\alpha}\pi\hbar\omega\int_0^Q\frac{dq}{1+q^2}=-\frac{2\alpha}{\pi}\hbar\omega\arctan Q .$$

For $Q\gg1$ this is $-\alpha\hbar\omega$: the electron's recoil makes the sum converge on the scale $k_0$, and in this limit the result does not depend on the lattice. The convergence is slow: half of the binding comes from $q>1$, and the part beyond $Q$ falls only as $2/(\pi Q)$. For $Q\ll1$ it is $-(2\alpha/\pi)Q\hbar\omega$. Since $\alpha\propto k_0$ and $Q\propto1/k_0$, the mass drops out, and what remains is the energy of a fixed charge, set by the lattice cutoff. The theorem describes the first limit. In that limit

$$\alpha\hbar\omega=\frac12\,\frac{e^2}{4\pi\varepsilon_0r_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),$$

which is the polarization energy of a charge spread over a length of order $r_0$.

## Proposition 1: what the phonon cloud carries

To first order in $\alpha$ the cloud at $K=0$ holds $\alpha/2$ phonons, and at small $K$ it carries the fraction $\alpha/6$ of the total momentum.

*Proof.* The first-order probability of finding phonon $\mathbf q$ is $|V_{\mathbf q}|^2/(\hbar\omega D_{\mathbf q})^2$. At $K=0$, equation (1) gives the phonon number

$$\frac{2\alpha}\pi\int_0^\infty\frac{dq}{(1+q^2)^2}=\frac{2\alpha}{\pi}\cdot\frac\pi4=\frac\alpha2 .$$

For the momentum along $\mathbf K$, weight the probability with $qx$ and expand

$$\frac1{D_{\mathbf q}^2}=\frac1{(1+q^2)^2}+\frac{4Kqx}{(1+q^2)^3}+O(K^2).$$

The first term averages to zero over $x$. In the second, $x^2$ averages to $1/3$, and $q=\tan\theta$ gives $\int_0^\infty q^2dq/(1+q^2)^3=\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta=\pi/16$. The cloud momentum is

$$\frac{2\alpha}\pi\cdot\frac{4K}3\cdot\frac\pi{16}=\frac{\alpha K}{6}.\qquad∎$$

The electron itself keeps momentum $(1-\alpha/6)\hbar k$, and its velocity is this momentum divided by $m$. This is the same factor as in the curvature of $E(k)$: the polaron is heavier because part of its momentum resides in the phonons, which have no group velocity in this model.

## Proposition 2: the next order in the coupling

Write $g_{\mathbf q}=|V_{\mathbf q}|/\hbar\omega$. In fourth order the system passes through one phonon, two phonons and one phonon before returning. The two-phonon denominator is

$$D_{\mathbf q\mathbf q'}=2+(\mathbf q+\mathbf q')^2-2\mathbf K\cdot(\mathbf q+\mathbf q').$$

The phonon removed first may be either of the two, which gives two terms. Fourth-order perturbation theory also contains the normalization term, minus the second-order energy times $\sum g_{\mathbf q}^2/D_{\mathbf q}^2$. Hence

$$\frac{E_4}{\hbar\omega}=-\sum_{\mathbf q\mathbf q'}\frac{g_{\mathbf q}^2g_{\mathbf q'}^2}{D_{\mathbf q\mathbf q'}}\left(\frac1{D_{\mathbf q}^2}+\frac1{D_{\mathbf q}D_{\mathbf q'}}\right)+\sum_{\mathbf q}\frac{g_{\mathbf q}^2}{D_{\mathbf q}}\sum_{\mathbf q'}\frac{g_{\mathbf q'}^2}{D_{\mathbf q'}^2}.$$

Numerical integration at $K=0$, and of the $K^2$ term obtained by expanding the denominators, gives

$$\frac{E(0)}{\hbar\omega}=-\alpha-0.0159\,\alpha^2+\dots,\qquad\frac{m^*}{m}=1+\frac\alpha6+0.0236\,\alpha^2+\dots$$

The form $1/(1-\alpha/6)$ has $\alpha^2/36=0.0278\,\alpha^2$ in place of $0.0236\,\alpha^2$. It agrees with the theorem at first order and is not a second-order result.

The sums were tested on a one-dimensional model with five modes, $q=-1.3,-0.7,0.5,0.9,1.6$, with couplings $g=0.40,0.30,0.50,0.35,0.45$ and $K=0.2$. All couplings were scaled down together, and the Hamiltonian was diagonalized with up to four phonons. The second-order coefficient is $-0.492619$ both from the sum and from the diagonalization, and the fourth-order coefficient is $0.00331$ both ways. The positive sign of the fourth-order term belongs to $K=0.2$. At $K=0$ the same five modes give a negative term, as the continuum does.

## Proposition 3: finite temperature

Let each mode hold on average $N=1/(e^{\hbar\omega/k_BT}-1)$ phonons. To first order in $\alpha$, the band edge shifts by $-\alpha(1+N)\hbar\omega$, and absorption gives a state at the band edge the width $\hbar/\tau=2\alpha N\hbar\omega$.

*Proof.* Emission into an occupied mode is enhanced by $N+1$, so the earlier shift is multiplied by that factor. Absorption has weight $N$ and denominator $(\mathbf K+\mathbf q)^2-1-K^2=q^2-1+2\mathbf K\cdot\mathbf q$. At $K=0$ its real part is proportional to the principal value of $\int_0^\infty dq/(q^2-1)$. The substitution $q\to1/q$ turns this integral into its own negative, so it is zero. For $K>0$ the average over $x$ gives

$$\frac1{4Kq}\ln\left|\frac{q^2-1+2Kq}{q^2-1-2Kq}\right| .$$

Under $q\to1/q$ the measure $dq/q$ is unchanged and the logarithm changes sign, so this integral vanishes too.

The width follows from the golden rule with equation (1). Since $\int_0^\infty\delta(q^2-1)\,dq=1/2$,

$$\frac1\tau=\frac{2\pi}\hbar\,N\alpha\hbar\omega\,\frac2\pi\cdot\frac12=2\alpha N\omega .\qquad∎$$

## Example: an electron in a crystalline ZnO film

The inputs are rough typical values: $m=0.24\,m_0$, $\varepsilon_\infty=3.7$, $\varepsilon_s=8.1$, $\hbar\omega=72$ meV and $T=300$ K. With $\hbar^2/2m_0=0.0381$ eV nm²,

$$r_0=\sqrt{\frac{0.0381}{0.24\times0.072}}\ \text{nm}=1.485\ \text{nm}.$$

The dielectric difference is $1/3.7-1/8.1=0.1468$. With $e^2/4\pi\varepsilon_0=1.440$ eV nm,

$$\alpha=\frac{1.440\times0.1468}{2\times0.072\times1.485}=0.989 .$$

The results are

$$E(0)=-0.989\times72\ \text{meV}=-71.2\ \text{meV},\qquad\frac{m^*}m=1+\frac{0.989}6=1.165,$$

so $m^*=1.165\times0.24\,m_0=0.280\,m_0$. Integrating the second-order sum in SI units, directly from the dielectric constants, also gives $-71.2$ meV.

An $\alpha$ near 1 looks large for an expansion, but to first order the cloud holds only 0.49 phonon. The $\alpha^2$ term adds $-1.1$ meV to the energy, 1.6 % of the shift. The mass is more sensitive: its $\alpha^2$ term raises the ratio from 1.165 to 1.188, about 14 % of the first-order enhancement. The form $1/(1-\alpha/6)$ gives 1.197.

**Temperature.** At 300 K, $N=0.066$. The edge moves down by a further 4.7 meV, and absorption broadens it by 9.4 meV. The factor $1+N$ raises the first-order mass ratio from 1.165 to 1.176. With the bare mass, a kinetic energy $1.5k_BT=38.8$ meV corresponds to $K=0.73$, where the terms beyond $K^2$, multiplied by $1+N$, amount to 2.5 meV. On the dressed curve that $K$ lies only 29.5 meV above the edge. An energy of 38.8 meV is reached at $K=0.88$, where those terms amount to 7.0 meV and the first-order curve is close to its spurious maximum at $K=0.94$. A typical thermal electron is therefore outside the parabolic region, and the first-order dispersion is already unreliable there.

**Lattice and band.** Replacing the Brillouin zone by a sphere of equal volume gives $Q=16.0$ and removes 4 % of the binding, so for a parabolic band the finite zone matters little. Raising the mass along one axis by 10 %, with the other two held fixed, increases the binding by 1.6 %. The ratio of $\hbar\omega$ to a gap of 3.4 eV is 0.02, so the band is nearly parabolic at energies near $\hbar\omega$. The sum also includes much higher electron energies, for which this ratio does not bound the correction. A band of the form $E(1+E/E_g)=\hbar^2k^2/2m$, with the coupling unchanged, raises the binding within the zone from $0.960\,\alpha\hbar\omega$ to $1.065\,\alpha\hbar\omega$, and the result keeps growing with the cutoff. This rough estimate is larger than the $\alpha^2$ term, so the shift for ZnO is uncertain at about the 10 % level. A channel field of 0.01 MV/cm drops 1.5 meV across $r_0$, and confinement in a 40 nm film costs 1.0 meV. Both are small beside 72 meV. The gate field normal to a transistor channel can be much larger: 0.2 MV/cm drops about 30 meV across $r_0$ and squeezes the electron against the interface, where this bulk result should not be relied on.

**Free carriers.** At $10^{16}$ cm⁻³, static screening of the coupling in the classical Debye approximation, which overstates screening at short wavelengths, would remove 9 % of the binding if the Debye length is taken with $\varepsilon_\infty$, and 6 % with $\varepsilon_s$. The plasma energy computed with $\varepsilon_\infty$ is 3.9 meV, and the actual mode, screened by the ions, lies at 2.7 meV. Both are far below $\hbar\omega$, but this does not remove the loss: at the long wavelengths that are screened the electron's recoil energy is small and its field nearly static. A loss of several per cent remains. At $10^{18}$ cm⁻³ the static estimates are 51 % and 41 %, the plasma energy with $\varepsilon_\infty$ is 39 meV, and the lower coupled mode lies near 25 meV. The carriers then respond on a time scale not far from that of the phonons, and the one-electron result should not be relied on.

## Real films, amorphous oxides and trapped holes

The theorem assumes a well-defined wavevector, which disorder in a real film can destroy. If scattering rather than trapping limits the mobility $\mu$, it gives a rough broadening $\hbar/\tau=\hbar e/(m\mu)$. Here $\tau$ is the time in which momentum is lost; scattering through small angles broadens the state more than this. For 150 cm²/Vs, in the range of good crystalline ZnO, the estimate is 32 meV, or 28 meV with the polaron mass. That is below $\hbar\omega$ but comparable with $k_BT=25.9$ meV, so even here the dispersion is blurred on the thermal scale. For 10 cm²/Vs, a rough value for amorphous oxide channels, the same formula gives about 480 meV, several times $\hbar\omega$. A wavevector, and with it a polaron mass, then has no clear meaning. The ions still polarize around the electron, but the theorem does not supply the energy. The model also leaves out acoustic and other optical branches, short-range coupling and interface modes, whose effects are not estimated here.

The result must not be carried over to trapped holes. For a carrier of mass $2.0\,m_0$, with the dielectric constants and $\hbar\omega$ held fixed, $\alpha$ grows as $\sqrt m$ to 2.85 and $r_0$ shrinks to 0.51 nm, comparable with the lattice constant of about 0.3 nm. The $\alpha^2$ term is then 40 % of the first-order mass enhancement, so the first-order mass is unreliable, and the continuum becomes doubtful. A trapped hole also sits at particular atoms, so it has no conserved momentum, and its short-range bonding to the neighbouring ions is absent from $H$. Its binding energy needs a calculation that resolves the atoms.

## Numbers as computed

```
Energy coefficient of alpha (quadrature): -1.000000
Mass coefficient of alpha (quadrature): 0.16670
Phonons in cloud / alpha: 0.50000
Cloud momentum fraction / alpha: 0.16668
Binding/(alpha hbar omega) at k/k0=0.3: 1.01564
Binding/(alpha hbar omega) at k/k0=0.6: 1.07250
Binding/(alpha hbar omega) at k/k0=0.9: 1.24419
alpha^2 coefficient of energy: -0.0159
alpha^2 coefficient of m*/m: 0.0236
Five-mode model, 2nd order: sum -0.492619, diag -0.492619
Five-mode model, 4th order: sum 0.00331, diag 0.00331
Input band mass: 0.24 m0
Input eps_inf, eps_s: 3.7, 8.1
Input LO phonon energy: 72.0 meV
Input temperature: 300.0 K
1/eps_inf - 1/eps_s: 0.1468
Polaron radius r0: 1.485 nm
alpha: 0.989
Polaron shift -alpha hbar omega: -71.2 meV
Shift from SI sum: -71.2 meV
m*/m = 1+alpha/6: 1.165
Alternative 1/(1-alpha/6): 1.197
Polaron mass: 0.280 m0
Phonons in cloud: 0.49
alpha^2 energy term: -1.12 meV
m*/m with alpha^2 term: 1.188
Thermal energy kT: 25.9 meV
Phonon occupation N: 0.0658
Extra thermal shift: -4.68 meV
Absorption width hbar/tau: 9.37 meV
Thermal k/k0 (kinetic energy 1.5 kT): 0.734
Shift beyond k^2 there: -2.35 meV
Lattice constants a, c: 0.325, 0.521 nm
Zone radius / k0: 16.0
Binding lost by finite zone: 4.0 %
Binding change, one mass x1.10: 1.6 %
n=1e+16 cm^-3: static-screening loss 9 %
  plasma energy 3.9 meV, n/Nc 0.0034
n=1e+18 cm^-3: static-screening loss 51 %
  plasma energy 39.4 meV, n/Nc 0.3389
Field 0.01 MV/cm: drop across r0 1.48 meV
Film 40 nm: confinement energy 0.98 meV
LO energy / band gap (3.4 eV): 0.021
Mobility 150 cm2/Vs: hbar/tau 32 meV
Mobility 10 cm2/Vs: hbar/tau 482 meV
Carrier of 2.0 m0: alpha 2.85, r0 0.51 nm
```
